\section*{LiF in an Axial Field: Bond Length, Curve Crossing and Barrier Loss}

\section{Problem}

A LiF molecule is held with its axis along a uniform static field $F$. Take $F>0$ when the field is parallel to the dipole, which points from F$^-$ to Li$^+$; such a field pulls the ions apart. The nuclei are clamped at a distance $R$. Hartree atomic units are used, and energies are counted from the separated neutral atoms.

Two electronic states are kept: an ion pair with charges $\pm1$ and a pair of neutral atoms. The ion pair costs $\Delta=I(\mathrm{Li})-A(\mathrm{F})$ at infinite distance, where $I$ is the ionization energy and $A$ the electron affinity. It gains $-1/R$ from the Coulomb attraction and $-FR$ from the field acting on its dipole $R$. Polarizabilities are neglected, and both states share one core repulsion. In the basis (ionic, covalent) the Hamiltonian is
\begin{equation}
H=Be^{-R/\rho}\begin{pmatrix}1&0\\0&1\end{pmatrix}
+\begin{pmatrix}g&W\\W&0\end{pmatrix},\qquad
g=\Delta-\frac1R-FR,\qquad W=we^{-R/\lambda}.
\label{H}
\end{equation}

The data are as follows.
\begin{itemize}
\item The zero-field bond length $R_e=2.949$ and force constant $k=0.1686$ of the ionic curve come from a restricted Hartree--Fock calculation in the def2-TZVPD basis. They are not converged to the digits shown: the larger def2-QZVPPD basis gives $R_e=2.942$ and $k=0.171$, which lowers $F/k$ and the Hartree--Fock response of part (a) by about 1.5\% and raises the uncoupled critical field of part (c) by about 1\%.
\item CCSD energies in the same basis give $\Delta=0.1975-0.1141=0.0834$.
\item The coupling parameters $w=0.1$ and $\lambda=4$ are round model values.
\end{itemize}

Find (a) the shift of the bond length and (b) the shift of the crossing radius, both for $F=\pm F_1$ with $F_1=0.0005$ ($2.57\times10^{8}$~V/m), and (c) the field at which the barrier against dissociation vanishes.

\section{A tempting answer to part (c), which is wrong}

The diagonal energies are equal where $g=0$. Multiplying $g=0$ by $-R$ gives
\begin{equation}
FR^2-\Delta R+1=0,\qquad
R_\pm=\frac{\Delta\pm\sqrt{\Delta^2-4F}}{2F}.
\label{quad}
\end{equation}
For a weak positive field there are two crossings. Going outward from the well, the lower curve is ionic up to $R_-$, covalent and flat between $R_-$ and $R_+$, and ionic again beyond $R_+$, where it falls without limit because of $-FR$. The covalent plateau therefore separates the well from the falling region. As $F$ grows, the crossings approach each other and merge when the square root vanishes:
\begin{equation}
F_m=\frac{\Delta^2}{4}=0.00174 .
\label{Fm}
\end{equation}
Above this field the plateau is gone and the lower curve is ionic at every distance. Since the ionic curve runs down to minus infinity, the argument concludes that nothing holds the molecule together and that the barrier vanishes at $F_m$.

\section{Where the argument fails}

Equations (\ref{quad}) and (\ref{Fm}) are correct. The fault is in the last sentence. That the ionic curve is the lower one says which state the molecule is in; it does not say that the curve slopes downward on the way out. The ionic curve has a barrier of its own, because the ions attract each other.

At large $R$, where the repulsion is negligible, the ionic energy is $\Delta-1/R-FR$. Its slope $1/R^2-F$ vanishes at $R_s=F^{-1/2}$, and its second derivative $-2/R^3$ is negative, so this is a maximum, of height
\begin{equation}
\Delta-\frac1{R_s}-FR_s=\Delta-2\sqrt F .
\label{saddle}
\end{equation}
At $F=F_m$ the height is $\Delta-\Delta=0$ and the position is $R_s=2/\Delta=24.0$. The ionic maximum thus emerges at the place and height at which the plateau disappears. The bottom of the well lies far below. The model energy at $R_e$ relative to free ions is $-0.2855$, so relative to the atoms in the field $F_m$ it is
\begin{equation}
0.0834-0.2855-0.0017\times2.949=-0.207 .
\end{equation}
A barrier of at least $0.207$ hartree remains at the field where the tempting answer finds none. What happens at $F_m$ is a change in the character of the barrier top, from covalent to ionic.

The barrier is lost when the minimum and the maximum of the curve meet. This needs the slope of the curve, including the repulsion.

\section{The ionic curve and its calibration}

The ionic diagonal element and its slope are
\begin{equation}
V(R)=Be^{-R/\rho}+\Delta-\frac1R-FR,\qquad
V'(R)=f(R)-F,\qquad
f(R)=\frac1{R^2}-\frac B\rho e^{-R/\rho}.
\label{f}
\end{equation}
Here $f$ is the restoring force of the field-free bond, and a stationary point is a distance at which $f(R)=F$. At zero field $f(R_e)=0$, hence $(B/\rho)e^{-R_e/\rho}=1/R_e^2$. The force constant is
\begin{equation}
k=f'(R_e)=-\frac2{R_e^3}+\frac B{\rho^2}e^{-R_e/\rho}
=-\frac2{R_e^3}+\frac1{\rho R_e^2}.
\end{equation}
Multiplying by $R_e^2$ and solving for $\rho$, and then using $f(R_e)=0$ for $B$, gives
\begin{equation}
\rho=\frac1{kR_e^2+2/R_e}=0.4664,\qquad
B=\frac{\rho\,e^{R_e/\rho}}{R_e^2}=29.9 .
\end{equation}

Restricted Hartree--Fock suits this purpose because its closed-shell state separates into ions: at $R=8$ its energy relative to the ions is $-0.1265$, close to $-1/8=-0.125$. The well depth was not fitted and serves as a check. The model gives $-0.2855$ and Hartree--Fock $-0.2952$, so the model depth is 3\% too small relative to Hartree--Fock.

\section{Part (a): the bond length}

Put $R=R_e+x$ in $f(R)=F$ and expand to second order:
\begin{equation}
kx+\tfrac12f''(R_e)x^2=F .
\end{equation}
The first order gives $x=F/k$. With $x=F/k+cF^2$, the terms in $F^2$ require $kc+f''(R_e)/(2k^2)=0$, so that
\begin{equation}
\delta R_e=\frac Fk-\frac{f''(R_e)}{2k^3}F^2+\dots,\qquad
f''(R_e)=\frac6{R_e^4}-\frac1{\rho^2R_e^2}=-0.449 .
\label{dRe}
\end{equation}
For $F=F_1$ the first term is $0.0005/0.1686=0.00297$ bohr and the second adds $0.00001$ bohr. The second term is positive because the bond softens as it is stretched.

Coupling changes this result. Let $U(R,F)$ be the lower eigenvalue of (\ref{H}) and $P$ the ionic weight of its eigenvector. The field enters $H$ through the ionic element $-FR$ alone, so the Hellmann--Feynman theorem gives $\partial U/\partial F=-RP\equiv-\mu$. Differentiating the equilibrium condition $\partial U/\partial R=0$ along the equilibrium position yields
\begin{equation}
\frac{\partial^2U}{\partial R^2}\frac{dR_e}{dF}-\frac{\partial\mu}{\partial R}=0
\quad\Longrightarrow\quad
\frac{dR_e}{dF}=\frac{\mu'(R_e)}{U''(R_e)} .
\label{slope}
\end{equation}
The shift is governed by the slope of the dipole, not by the dipole itself. For the pure ion pair $\mu=R$ and $\mu'=1$, which returns $1/k$.

With coupling, the shifts are $+0.00275$ bohr ($0.145$~pm) at $+F_1$ and $-0.00272$ bohr at $-F_1$. The stretch is about 8\% smaller than that of the uncoupled ionic curve. These are shifts from the coupled zero-field bond length, $2.946$, which itself differs from $R_e$ by as much as the field shift.

The relation (\ref{slope}) also holds for Hartree--Fock energies and dipoles, and there it tests the assumption of unit charges. The Hartree--Fock dipole at $R_e$ is $2.54$, which is $0.86$ of the value $R_e=2.95$ for unit charges, but its slope is $0.938$, nearer to one. The predicted response is $0.938/0.1686=5.56$, and a direct calculation in a finite field gives $5.57$. The value $1/k=5.93$ of the uncoupled ion pair is therefore 7\% too large relative to Hartree--Fock.

\section{Part (b): the crossing radius}

The crossing that exists at zero field is $R_-$ in (\ref{quad}). Multiplying numerator and denominator by $\Delta+\sqrt{\Delta^2-4F}$ turns the numerator into $\Delta^2-(\Delta^2-4F)=4F$, and $F$ cancels:
\begin{equation}
R_x(F)=\frac2{\Delta+\sqrt{\Delta^2-4F}} .
\label{Rx}
\end{equation}
This form is regular at $F=0$, where $R_x=1/\Delta=11.99$. For $F<0$ the other root is negative, so there is a single crossing. With $\xi=F/\Delta^2$ the square root is $\Delta(1-2\xi-2\xi^2-\dots)$, and
\begin{equation}
R_x=\frac1{\Delta(1-\xi-\xi^2-\dots)}
=\frac1\Delta+\frac F{\Delta^3}+\frac{2F^2}{\Delta^5}+\dots
\label{Rxseries}
\end{equation}

The first-order shift at $F_1$ is $0.86$ bohr. The full formula gives
\begin{align}
R_x(+F_1)&=13.00, & \delta R_x&=+1.01\ \text{bohr}\ (53.6~\text{pm}),\\
R_x(-F_1)&=11.23, & \delta R_x&=-0.76\ \text{bohr}.
\end{align}
The quadratic term, $0.12$ bohr, has the same sign for both field directions and accounts for most of the asymmetry.

The crossing moves far more than the bond length. At zero field the difference $g$ of the diagonal energies has slope $1/R_x^2=\Delta^2$, which is small, while the field changes $g$ by $-FR_x=-F/\Delta$, which is large. The ratio of these is $F/\Delta^3$. Compared with $F/k$ it is larger by
\begin{equation}
\frac k{\Delta^3}\approx\frac{0.862}{0.00297}\approx290 .
\end{equation}
For the same reason $R_x$ is sensitive to the input: an error $\delta\Delta$ moves it by $-R_x^2\,\delta\Delta$, or $0.14$ bohr per $0.001$ hartree. The CCSD value of $\Delta$ omits connected triple excitations and suffers from a finite basis. The error is large on this scale. Perturbative triples for F and F$^-$ in the same basis lower $\Delta$ to $0.078$, which gives $R_x=12.9$ and shifts of $+1.28$ and $-0.92$ bohr. The measured values $I=5.392$~eV and $A=3.401$~eV give $\Delta=0.073$, $R_x=13.7$, shifts of $+1.59$ and $-1.08$ bohr, $F_m=0.00134$ and $k/\Delta^3\approx430$. The quoted values of $R_x$ and of its shifts therefore belong to the model and not to the real molecule.

Where the diagonal elements are equal, the eigenvalues differ by $2W(R_x)$. The gap is $0.0100$ hartree at zero field, $0.0078$ at $+F_1$ and $0.0121$ at $-F_1$. A stretching field moves the crossing to where the coupling is weaker.

\section{Part (c): loss of the barrier}

For every $F>0$ the energy falls without limit at large $R$, so the molecule is at best metastable. The vanishing of the barrier means that the well and the barrier top merge, that is, $f(R)=F$ and $f'(R)=0$ hold together.

Without coupling, setting $f'=-2/R^3+(B/\rho^2)e^{-R/\rho}$ to zero gives
\begin{equation}
R^3e^{-R/\rho}=\frac{2\rho^2}B .
\end{equation}
The left side rises up to $R=3\rho=1.40$ and then falls, so there are two roots. The inner one, near $R=0.30$, is a minimum of $f$ deep inside the repulsive wall, far from the distances at which the exponential was calibrated, and has no physical meaning. Between the roots $f'>0$, and beyond the outer root $R_*$ one has $f'<0$. Hence $f$ rises from zero at $R_e$ to a maximum at $R_*$ and then decays as $1/R^2$. For $0<F<f(R_*)$ there is a minimum of $V$ inside $R_*$ and a maximum outside; at $F=f(R_*)$ they meet.

To solve for $R_*$, take the cube root and set $y=-R/(3\rho)$:
\begin{equation}
ye^y=-\frac1{3\rho}\left(\frac{2\rho^2}B\right)^{1/3}=-0.1745 .
\end{equation}
The outer root has $R>3\rho$, so $y<-1$, which selects the branch $W_{-1}$ of the Lambert function (not to be confused with the coupling $W$):
\begin{equation}
R_*=-3\rho\,W_{-1}\!\left[-\frac1{3\rho}\left(\frac{2\rho^2}B\right)^{1/3}\right]=3.864 .
\end{equation}
The condition $f'(R_*)=0$ also gives $(B/\rho)e^{-R_*/\rho}=2\rho/R_*^3$, which simplifies the critical field:
\begin{equation}
F_c=f(R_*)=\frac1{R_*^2}\left(1-\frac{2\rho}{R_*}\right)
=0.0670\times0.7586=0.0508 .
\label{Fc}
\end{equation}
This is 29 times the tempting value $F_m$. The energy $\Delta$ does not enter, because it shifts the ionic curve without changing its slope.

\subsection*{Effect of the coupling}

Near $R_*$ the ionic state lies far below the covalent one, $g=-|g|$, and the lower eigenvalue is
\begin{equation}
U=Be^{-R/\rho}-\frac{|g|}2-\sqrt{\frac{g^2}4+W^2}\approx V-S,\qquad
S=\frac{W^2}{|g|} .
\end{equation}
The equilibrium condition becomes $f-S'=F$, and the well is lost at the maximum of $f-S'$. Since $f'(R_*)=0$, moving the maximum slightly has no first-order effect, and the critical field changes by $-S'(R_*)$. With $|g|=1/R+FR-\Delta$,
\begin{equation}
-S'=S\left(\frac2\lambda+\frac{F-1/R^2}{|g|}\right).
\end{equation}
At $R_*$ and $F_c$ one finds $|g|=0.372$ and $S=0.00390$, so the change is $0.00390\,(0.500-0.043)=+0.0018$. A direct search on the diagonalized curve gives
\begin{equation}
F_c=0.0525\ \text{a.u.}=2.7\times10^{10}\ \text{V/m}.
\end{equation}
Coupling strengthens the bond here because it lowers the curve more at shorter distance.

\subsection*{How the barrier decreases}

The barrier of the coupled curve is $0.212$ hartree at $F=0.0005$, $0.122$ at $0.01$ and $0.035$ at $0.03$. The first value refers to the covalent plateau and the other two to the ionic maximum. The value at $0.01$ can be followed by hand. Without coupling the top is at $\Delta-2\sqrt F=-0.117$. The bottom is at $\Delta-0.2855-FR_e-F^2/(2k)=-0.232$, where the last term is the energy gained by stretching. The difference is $0.115$. Coupling lowers the well by $W^2/|g|\approx0.008$ and the top by less than $0.001$, which accounts for the remaining $0.007$.

Close to $F_c$, without coupling, write $f\approx F_c-\tfrac12ax^2$ with $x=R-R_*$ and $a=-f''(R_*)$. With $\delta=F_c-F$ the stationary points are at $x=\pm h$, $h=\sqrt{2\delta/a}$, and the barrier is the integral of the slope between them:
\begin{equation}
\int_{-h}^{h}\left(\delta-\tfrac12ax^2\right)dx=2\delta h-\tfrac13ah^3
=\tfrac43\delta h=\frac43\sqrt{\frac2a}\,(F_c-F)^{3/2},
\end{equation}
where $ah^2=2\delta$ was used. At $F=0.998F_c$ this gives $8.87\times10^{-6}$ hartree, and a direct search gives $8.88\times10^{-6}$.

\section{Where the two-state answer stops being physical}

The model does not let an electron escape. At $F_c$ the field also pulls the outer electron of F$^-$ away from the molecule. At a distance $s$ beyond the fluorine nucleus, its potential energy exceeds its total energy by roughly
\begin{equation}
b(s)=A+\frac1R-\frac1{R+s}-Fs ,
\end{equation}
where the terms in $1/R$ come from the attraction by Li$^+$. The tunnelling probability per attempt scales as $e^{-G}$ with $G=2\int\sqrt{2b}\,ds$ over the region $b>0$. At $R_*$ and $F=0.0508$ this region is $5.2$ bohr wide and $G=3.9$, so $e^{-G}\approx0.02$. This is an estimate of the exponent, not a rate, and a high one, because $b$ omits the attraction of the electron by the neutral fluorine atom and is integrated from the nucleus; adding a polarization term $-\alpha/(2s^4)$ with $\alpha\approx3.7$ lowers $G$ to about $1.5$. Either exponent is too small for electron loss to be ignored. The critical field is therefore a property of the two-state model, and a real molecule in such a field may lose an electron before its nuclei separate. The value also rests on a repulsion that was fitted at $R_e$ but is used at $R_*$, and on the neglect of polarizabilities. The Hartree--Fock curve in a finite field, in the same basis, loses its well at about $0.049$ near $R=3.9$, below both $0.0508$ and $0.0525$. The increase of $0.0018$ by the coupling is thus smaller than the difference between the coupled model and Hartree--Fock.

The weak-field results are not affected. For a free F$^-$ ion $G=2(2A)^{3/2}/(3F)$, which is $1.43$ at $F_c$ and about $145$ at $F_1$. The attraction by Li$^+$ raises $b$ and makes $G$ larger still. For parts (a) and (b) the limits are instead the fixed orientation and the neglected polarizabilities, together with the accuracy of $\Delta$ in part (b). Part (a) is also limited by the assumed coupling, which changes the shift by about 8\%, and by the Hartree--Fock force constant, which omits electron correlation. The full set of values is in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
Ionization energy of Li, CCSD: 0.19748 hartree
Electron affinity of F, CCSD: 0.11407 hartree
Delta: 0.083411 hartree
RHF bond length Re: 2.9492 bohr
RHF force constant k: 0.16855 hartree/bohr^2
RHF dipole at Re: 2.54 e bohr
RHF dipole derivative at Re: 0.9376 e
RHF finite-field dRe/dF: 5.565 a.u.
Ionic model 1/k: 5.933 a.u.
rho: 0.46639 bohr
B: 29.893 hartree
Model energy at Re relative to ions: -0.2855 hartree
RHF energy at Re relative to ions: -0.2952 hartree
RHF energy at 8 bohr relative to ions: -0.1265 hartree
Coupling prefactor w: 0.1 hartree
Coupling range lambda: 4 bohr
Example field F1: 0.0005 a.u.
F1 in SI: 2.57e+08 V/m
Bond shift, first order: 0.002967 bohr
Bond shift, second order: 0.002978 bohr
Bond shift, ionic curve, numerical: 0.002978 bohr
Coupled bond length, zero field: 2.946 bohr
Coupled ionic weight there: 0.9683 
Coupled bond shift at +F1: 0.002747 bohr
Coupled bond shift at +F1: 0.145 pm
Coupled bond shift at -F1: -0.002723 bohr
Crossing radius, zero field: 11.989 bohr
Crossing radius at +F1: 13.002 bohr
Crossing radius at -F1: 11.233 bohr
Crossing shift at +F1: 1.013 bohr
Crossing shift at +F1: 53.6 pm
Crossing shift at -F1: -0.7563 bohr
First-order crossing shift F1/Delta^3: 0.8616 bohr
Outer crossing at +F1: 153.82 bohr
Gap at crossing, zero field: 0.009985 hartree
Gap at crossing, +F1: 0.00775 hartree
Gap at crossing, -F1: 0.01206 hartree
Merging field Delta^2/4: 0.001739 a.u.
Merging radius 2/Delta: 23.98 bohr
Coupled barrier at F = 0.0005: 0.2121 hartree
Coupled barrier at F = 0.01: 0.1224 hartree
Coupled barrier at F = 0.03: 0.03495 hartree
Radius R* where the well is lost: 3.8641 bohr
Critical field Fc, no coupling: 0.05081 a.u.
Fc by bisection, no coupling: 0.05081 a.u.
Barrier at 0.998 Fc, search: 8.876e-06 hartree
Barrier at 0.998 Fc, 3/2 law: 8.87e-06 hartree
First-order change of Fc by coupling: 0.00178 a.u.
Critical field with coupling: 0.05254 a.u.
Critical field with coupling: 2.7e+10 V/m
Tunnel exponent, free F- at Fc: 1.43 
Tunnel exponent, F- beside Li+ at Fc: 3.88 
Tunnel barrier width beside Li+: 5.16 bohr
\end{verbatim}
